# Finite-size corrections of a charged defect's level and total energy: a program that tests the result

```python
"""
Result under test: for a localized defect of charge q in a cubic supercell of side L,
    level correction = -(2/q) * energy correction   at order 1/L,
with correction = isolated value - supercell value,
    energy correction = alpha q^2 / (2 eps L),  level correction = -alpha q / (eps L).
alpha: Madelung constant of the cell (positive); eps: dielectric constant of the host;
the cell-averaged electrostatic potential is zero. Hartree atomic units inside.
Model defect: one orbital with occupation f in a short-range well, a Gaussian core of
charge +1, a uniform dielectric; q = 1 - f. Q is the second moment of its charge.
"""
import numpy as np
from scipy.constants import physical_constants, k as k_boltzmann, e as e_charge
from scipy.fft import dctn, idctn
from scipy.sparse.linalg import LinearOperator, eigsh
from scipy.special import erfc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
EPS_STATIC, EPS_ELECTRONIC = 2.9, 2.0      # rough values, dense organosilicate glass
WELL_DEPTH, WELL_WIDTH, CORE_WIDTH = 1.3, 2.0, 1.3


def image_constant(lengths, eta):
    """Minus the potential at a unit point charge from its images and background."""
    lengths = np.array(lengths, float)
    volume = lengths.prod()
    m = np.arange(-6, 7)
    cells = np.array(np.meshgrid(m, m, m)).reshape(3, -1).T
    cells = cells[np.any(cells != 0, axis=1)]
    r = np.linalg.norm(cells * lengths, axis=1)
    k2 = np.sum((2 * np.pi * cells / lengths) ** 2, axis=1)
    potential = 4 * np.pi / volume * np.sum(np.exp(-k2 / (4 * eta**2)) / k2)
    potential += np.sum(erfc(eta * r) / r)
    potential -= 2 * eta / np.sqrt(np.pi) + np.pi / (eta**2 * volume)
    return -potential


alpha = image_constant((1, 1, 1), 2.0)
assert abs(alpha - image_constant((1, 1, 1), 1.6)) < 1e-9


# ---------- self-consistent model defect ----------
def well(r2):
    return -WELL_DEPTH * np.exp(-r2 / (2 * WELL_WIDTH**2))


def core(r2):
    return np.exp(-r2 / (2 * CORE_WIDTH**2)) / (2 * np.pi * CORE_WIDTH**2) ** 1.5


def self_consistent(f, r2, weight, coulomb, lowest):
    """Returns total energy, level, second moment of the charge, <r^2> of the orbital."""
    phi = coulomb(core(r2) * (1 - f))
    previous = np.inf
    for _ in range(60):
        level, density = lowest(well(r2) - phi)
        rho = core(r2) - f * density
        phi_new = coulomb(rho)
        if abs(level - previous) < 1e-8:
            break
        previous = level
        phi = phi + 0.8 * (phi_new - phi)
    else:
        raise RuntimeError("self-consistency not reached")
    one_body = level + np.sum(weight * phi * density)
    energy = f * one_body + 0.5 * np.sum(weight * rho * phi_new)
    return (energy, level, np.sum(weight * rho * r2), np.sum(weight * density * r2))


def isolated_defect(f):
    """Radial problem in a sine basis; potential vanishes at infinity."""
    count, radius = 150, 24.0
    h = radius / (count + 1)
    j = np.arange(1, count + 1)
    r, k = j * h, np.pi * j / radius
    sine = np.sqrt(2 / (count + 1)) * np.sin(np.pi * np.outer(j, j) / (count + 1))
    kinetic = 0.5 * (sine * k**2) @ sine
    weight = 4 * np.pi * r**2 * h

    def coulomb(rho):
        inner = sine @ ((sine @ (r * rho)) * 4 * np.pi / k**2)
        return (inner / r + np.sum(weight * rho) / radius) / EPS_STATIC

    def lowest(potential):
        values, vectors = np.linalg.eigh(kinetic + np.diag(potential))
        return values[0], vectors[:, 0] ** 2 / weight

    return self_consistent(f, r**2, weight, coulomb, lowest)


def periodic_defect(f, length):
    """Cubic cell, even plane waves (cosines) on one octant; average potential zero."""
    m = int(np.ceil(length / 2 / 0.55))
    h = length / 2 / m
    x2 = ((np.arange(m) + 0.5) * h) ** 2
    g2 = (2 * np.pi * np.arange(m) / length) ** 2
    r2 = x2[:, None, None] + x2[None, :, None] + x2[None, None, :]
    k2 = g2[:, None, None] + g2[None, :, None] + g2[None, None, :]
    kernel = np.zeros_like(k2)
    kernel[k2 > 0] = 4 * np.pi / (EPS_STATIC * k2[k2 > 0])
    weight = 8 * h**3
    guess = [np.exp(-r2 / 4).ravel()]

    def coulomb(rho):
        return idctn(kernel * dctn(rho, norm="ortho"), norm="ortho")

    def lowest(potential):
        def apply(vector):
            psi = vector.reshape(r2.shape)
            kinetic = idctn(0.5 * k2 * dctn(psi, norm="ortho"), norm="ortho")
            return (kinetic + potential * psi).ravel()
        operator = LinearOperator((m**3, m**3), matvec=apply, dtype=float)
        values, vectors = eigsh(operator, k=1, which="SA", v0=guess[0], tol=1e-9)
        guess[0] = vectors[:, 0]
        return values[0], vectors[:, 0].reshape(r2.shape) ** 2 / weight

    return self_consistent(f, r2, weight, coulomb, lowest)


print(f"Madelung constant alpha (cubic) = {alpha:.6f}")
print(f"static eps = {EPS_STATIC}, electronic eps = {EPS_ELECTRONIC} (rough inputs)")
print(f"model well depth = {WELL_DEPTH} hartree, width = {WELL_WIDTH} bohr, "
      f"core width = {CORE_WIDTH} bohr")

step = 0.02                                # change of occupation in finite differences
sides_nm = (1.0, 1.25, 1.5)
measured = {}
for f in (0, 1, 2):
    q = 1 - f
    e_iso, level_iso, q_moment, r2_orbital = isolated_defect(f)
    # response of the charge's second moment, orbital relaxation included
    moment_slope = (isolated_defect(f - step)[2]
                    - isolated_defect(f + step)[2]) / (2 * step)
    print(f"q={q:+d}: isolated level = {level_iso:.5f} hartree, Q = {q_moment:.3f}, "
          f"<r^2> = {r2_orbital:.3f}, dQ/dq = {moment_slope:.3f} bohr^2")
    ratio_error = []
    for side in sides_nm:
        length = side / BOHR_NM
        e_cell, level_cell = periodic_defect(f, length)[:2]
        d_energy, d_level = e_iso - e_cell, level_iso - level_cell
        measured[q, side] = (d_energy, d_level)
        cubic = 2 * np.pi / (3 * EPS_STATIC * length**3)
        energy_formula = alpha * q**2 / (2 * EPS_STATIC * length) - cubic * q * q_moment
        level_formula = (-alpha * q / (EPS_STATIC * length)
                         + cubic * (q * moment_slope + q_moment))
        # 2e-5 hartree leaves room for orbital-tail overlap between cells
        assert abs(d_energy - energy_formula) < 2e-5, (q, side, d_energy, energy_formula)
        assert abs(d_level - level_formula) < 2e-5, (q, side, d_level, level_formula)
        line = (f"  L={side:.2f} nm: energy corr = {d_energy*HARTREE_EV:+.4f} eV, "
                f"level corr = {d_level*HARTREE_EV:+.4f} eV")
        if q:
            ratio = d_level / d_energy
            ratio_error.append(ratio * q + 2)
            line += f", ratio = {ratio:+.4f}"
        print(line)
    if q:
        assert abs(ratio_error[-1]) < 0.02
        decay = ratio_error[0] / ratio_error[-1]
        expected = (sides_nm[-1] / sides_nm[0]) ** 2
        assert abs(decay / expected - 1) < 0.15, (decay, expected)
        print(f"  ratio error falls by {decay:.3f} from 1.0 to 1.5 nm "
              f"(L^-2 law: {expected:.3f})")

# ---------- level = derivative of energy with respect to occupation ----------
f_mid, short_side = 1.5, 1.0 / BOHR_NM
for name, solver in (("isolated", isolated_defect),
                     ("1.0 nm cell", lambda f: periodic_defect(f, short_side))):
    slope = (solver(f_mid + step)[0] - solver(f_mid - step)[0]) / (2 * step)
    level = solver(f_mid)[1]
    assert abs(slope - level) < 1e-5, (name, slope, level)
    print(f"f=1.5, {name}: dE/df = {slope:.6f}, level = {level:.6f} hartree")


# ---------- microscopic dielectric: simple cubic lattice of point dipoles ----------
def polarizability(eps):
    """Clausius-Mossotti relation for unit cell volume."""
    return 3 / (4 * np.pi) * (eps - 1) / (eps + 2)


def dipole_lattice(n, eta=5.0):
    """Fourier components of the field of a unit charge at a cell centre and of the
    dipole coupling, supercell of n^3 sites. eta makes the real-space sum negligible."""
    m = 2 * np.pi * np.arange(-7, 8)
    g = np.array(np.meshgrid(m, m, m)).reshape(3, -1).T
    small = 2 * np.pi * np.fft.fftfreq(n)
    waves = np.array(np.meshgrid(small, small, small)).reshape(3, -1).T
    field = np.zeros((n**3, 3), complex)
    coupling = np.zeros((n**3, 3, 3))
    for i, wave in enumerate(waves):
        k = g + wave
        k2 = np.sum(k**2, axis=1)
        keep = k2 > 1e-12
        k, k2 = k[keep], k2[keep]
        factor = 4 * np.pi * np.exp(-k2 / (4 * eta**2)) / k2
        phase = np.exp(-0.5j * k.sum(axis=1))
        field[i] = -1j * (factor * phase) @ k / n**3
        coupling[i] = -(k * factor[:, None]).T @ k
    coupling += np.eye(3) * 4 * eta**3 / (3 * np.sqrt(np.pi))
    return field, coupling


def solve(matrices, vectors):
    return np.linalg.solve(matrices, vectors[..., None])[..., 0]


a_total = polarizability(EPS_STATIC)
a_electron = polarizability(EPS_ELECTRONIC)
a_ion = a_total - a_electron
sizes = np.array([6, 8, 10, 12])
lattices = [dipole_lattice(n) for n in sizes]
ionic_part = 1 / EPS_ELECTRONIC - 1 / EPS_STATIC
print("dipole lattice, 1/L coefficients of the corrections (per alpha), "
      "measured / formula:")
for q_now, q_geometry in ((1, 1), (0, 1), (1, 0)):
    energies, potentials = [], []
    for n, (field, coupling) in zip(sizes, lattices):
        p_ion = solve(np.eye(3) / a_total - coupling, q_geometry * field)
        p_ion = p_ion * a_ion / a_total
        from_ions = np.einsum("kij,kj->ki", coupling, p_ion)
        p_electron = solve(np.eye(3) / a_electron - coupling,
                           q_now * field + from_ions)
        p = p_ion + p_electron
        p_dot_field = n**3 * np.sum(p.conj() * field).real
        mutual = n**3 * np.einsum("ki,kij,kj->", p.conj(), coupling, p).real
        springs = n**3 * (np.sum(abs(p_electron) ** 2) / (2 * a_electron)
                          + np.sum(abs(p_ion) ** 2) / (2 * a_ion))
        energies.append(-alpha * q_now**2 / (2 * n) - q_now * p_dot_field
                        - mutual / 2 + springs)
        potentials.append(-alpha * q_now / n - p_dot_field)
    powers = np.array([sizes**(-float(s)) for s in (0, 1, 3, 5)]).T
    energy_coeff = -np.linalg.solve(powers, np.array(energies))[1] / alpha
    level_coeff = np.linalg.solve(powers, np.array(potentials))[1] / alpha
    energy_rule = (q_now**2 / (2 * EPS_ELECTRONIC) - ionic_part * q_now * q_geometry
                   + ionic_part * q_geometry**2 / 2)
    level_rule = -(q_now / EPS_ELECTRONIC - ionic_part * q_geometry)
    # 1 percent: the size extrapolation is cut off after the fifth power
    assert abs(energy_coeff / energy_rule - 1) < 0.01, (energy_coeff, energy_rule)
    assert abs(level_coeff / level_rule - 1) < 0.01, (level_coeff, level_rule)
    print(f"  charge {q_now}, ions set for {q_geometry}: energy {energy_coeff:.5f} / "
          f"{energy_rule:.5f}, level {level_coeff:+.5f} / {level_rule:+.5f}")

# ---------- worked example: q = +1, 1.5 nm cell ----------
side = 1.5
length = side / BOHR_NM
unit = alpha / length * HARTREE_EV
energy_corr = unit / (2 * EPS_STATIC)
level_corr = -2 * energy_corr
print(f"EXAMPLE q=+1, L={side} nm = {length:.3f} bohr; alpha/L = {unit:.4f} eV")
print(f"energy correction = {energy_corr:.4f} eV = {energy_corr/HARTREE_EV:.6f} hartree")
print(f"level correction = {level_corr:.4f} eV = {level_corr/HARTREE_EV:.6f} hartree")

print("Neglected effects, same example:")
full_energy, full_level = (v * HARTREE_EV for v in measured[1, side])
print(f"  finite extent (model defect): energy {1e3*(full_energy-energy_corr):+.2f} meV, "
      f"level {1e3*(full_level-level_corr):+.2f} meV")
print(f"  electron added, ions frozen: neutral level corr = {unit*ionic_part:+.4f} eV, "
      f"energy corr = {unit*ionic_part/2:+.4f} eV")
for eps in (2.7, 3.1):
    print(f"  static eps {eps}: level correction = {-unit/eps:.4f} eV")
stretch = 1.3
edges = np.array([1, 1, stretch]) / stretch ** (1 / 3)
alpha_long = image_constant(edges, 2.0)
print(f"  cell stretched to c/a={stretch}, same volume: alpha = {alpha_long:.5f}, "
      f"level correction = {level_corr*alpha_long/alpha:.4f} eV")
depth_ev, mass = 3.0, 0.5
decay_rate = np.sqrt(2 * mass * depth_ev / HARTREE_EV)
print(f"  tail overlap without its prefactor, depth {depth_ev} eV, mass {mass}: depth*exp(-kappa L) = "
      f"{1e3*depth_ev*np.exp(-decay_rate*length):.3f} meV")
temperature = 378.0
thermal_ev = k_boltzmann * temperature / e_charge
relaxation_ev = ionic_part / (2 * np.sqrt(np.pi) * CORE_WIDTH) * HARTREE_EV
print(f"  continuum ionic relaxation energy (Gaussian, {CORE_WIDTH} bohr) = "
      f"{relaxation_ev:.3f} eV")
print(f"  classical thermal level spread (too low for quanta above kT) at {temperature:.0f} K = "
      f"{np.sqrt(2*relaxation_ev*thermal_ev):.3f} eV (kT = {thermal_ev:.4f} eV)")
field_mv_cm = 1.0
print(f"  potential-energy drop over L at {field_mv_cm} MV/cm = "
      f"{field_mv_cm*0.1*side:.3f} eV")
print("all good")
```

Running it gives:

```
Madelung constant alpha (cubic) = 2.837297
static eps = 2.9, electronic eps = 2.0 (rough inputs)
model well depth = 1.3 hartree, width = 2.0 bohr, core width = 1.3 bohr
q=+1: isolated level = -0.73059 hartree, Q = 5.070, <r^2> = 3.525, dQ/dq = 3.525 bohr^2
  L=1.00 nm: energy corr = +0.6897 eV, level corr = -1.3838 eV, ratio = -2.0065
  L=1.25 nm: energy corr = +0.5560 eV, level corr = -1.1142 eV, ratio = -2.0041
  L=1.50 nm: energy corr = +0.4652 eV, level corr = -0.9318 eV, ratio = -2.0029
  ratio error falls by 2.275 from 1.0 to 1.5 nm (L^-2 law: 2.250)
q=+0: isolated level = -0.55457 hartree, Q = 1.169, <r^2> = 3.901, dQ/dq = 4.297 bohr^2
  L=1.00 nm: energy corr = +0.0000 eV, level corr = +0.0034 eV
  L=1.25 nm: energy corr = +0.0000 eV, level corr = +0.0017 eV
  L=1.50 nm: energy corr = +0.0000 eV, level corr = +0.0010 eV
q=-1: isolated level = -0.39123 hartree, Q = -3.575, <r^2> = 4.323, dQ/dq = 5.222 bohr^2
  L=1.00 nm: energy corr = +0.6940 eV, level corr = +1.3833 eV, ratio = +1.9931
  L=1.25 nm: energy corr = +0.5582 eV, level corr = +1.1140 eV, ratio = +1.9956
  L=1.50 nm: energy corr = +0.4665 eV, level corr = +0.9316 eV, ratio = +1.9970
  ratio error falls by 2.264 from 1.0 to 1.5 nm (L^-2 law: 2.250)
f=1.5, isolated: dE/df = -0.471364, level = -0.471364 hartree
f=1.5, 1.0 nm cell: dE/df = -0.496882, level = -0.496881 hartree
dipole lattice, 1/L coefficients of the corrections (per alpha), measured / formula:
  charge 1, ions set for 1: energy 0.17277 / 0.17241, level -0.34554 / -0.34483
  charge 0, ions set for 1: energy 0.07730 / 0.07759, level +0.15459 / +0.15517
  charge 1, ions set for 0: energy 0.25007 / 0.25000, level -0.50013 / -0.50000
EXAMPLE q=+1, L=1.5 nm = 28.346 bohr; alpha/L = 2.7237 eV
energy correction = 0.4696 eV = 0.017258 hartree
level correction = -0.9392 eV = -0.034516 hartree
Neglected effects, same example:
  finite extent (model defect): energy -4.37 meV, level +7.42 meV
  electron added, ions frozen: neutral level corr = +0.4226 eV, energy corr = +0.2113 eV
  static eps 2.7: level correction = -1.0088 eV
  static eps 3.1: level correction = -0.8786 eV
  cell stretched to c/a=1.3, same volume: alpha = 2.76841, level correction = -0.9164 eV
  tail overlap without its prefactor, depth 3.0 eV, mass 0.5: depth*exp(-kappa L) = 0.245 meV
  continuum ionic relaxation energy (Gaussian, 1.3 bohr) = 0.916 eV
  classical thermal level spread (too low for quanta above kT) at 378 K = 0.244 eV (kT = 0.0326 eV)
  potential-energy drop over L at 1.0 MV/cm = 0.150 eV
all good
```
